**Peak decomposition rate of a stored autocatalytic precursor**

For $dx/dt=(k_1+k_2x)(1-x)$ with $x(0)=0$ and $k_2>k_1>0$, the rate is greatest at $t_*=\ln(k_2/k_1)/(k_1+k_2)$. Here $x$ is the converted fraction, $k_1$ the first-order constant, and $k_2$ the autocatalytic constant times the initial concentration. The program integrates the rate equation for several constants and initial product fractions, and asserts that the peak time, height, conversion and tanh-shaped curve agree with the formulas. It also asserts the pulse width and the time to 1% conversion for the example, and a falling rate in two cases without a later maximum. The models with shrinkage, withdrawal and a temperature difference over the depth are asserted to return the simple peak time when the added effect is switched off. For the example at 350 K, the output gives a peak at 124 days and 1% conversion at 36 days. A temperature error of 2 K moves the peak by 24 to 30 days, more than the shrinkage, the uneven temperature or the slow withdrawal considered, which takes 0.2% of the initial charge per day. A several times faster withdrawal can shift the peak of the rate per mole of liquid by as much or more. The ideal-gas estimate for a sealed headspace gives about 43 atmospheres at the peak, a pressure at which the neglect of dissolved gas and of reverse reaction is doubtful.

## Program and output

```python
"""
Result under test: for dx/dt = (k1 + k2*x)*(1 - x), x(0) = 0, k2 > k1 > 0,
the rate dx/dt is greatest at t = ln(k2/k1)/(k1 + k2).
x  : converted fraction of a stored precursor
k1 : first-order rate constant (1/day)
k2 : autocatalytic rate constant times initial concentration (1/day)
x0 : product fraction already present at the start
The example is a heated liquid-precursor canister with round model parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar


# ---------- derived formulas ----------
def peak_time(k1, k2, x0=0.0):
    return np.log(k2 * (1 - x0) / (k1 + k2 * x0)) / (k1 + k2)


def peak_conversion(k1, k2):
    return (k2 - k1) / (2 * k2)


def peak_rate(k1, k2):
    return (k1 + k2) ** 2 / (4 * k2)


def time_to_reach(x, k1, k2):
    return np.log((k1 + k2 * x) / (k1 * (1 - x))) / (k1 + k2)


# ---------- independent numerical road ----------
def integrate(k1, k2, x0=0.0):
    """Integrate the rate equation; return times and conversions."""
    total = k1 + k2
    t = np.linspace(0, 15, 1501) / total
    sol = solve_ivp(lambda _, x: (k1 + k2 * x) * (1 - x), (0, t[-1]), [x0],
                    method="DOP853", t_eval=t, rtol=1e-12, atol=1e-13,
                    max_step=0.1 / total)
    assert sol.success
    return t, sol.y[0]


def difference_rate(t, x):
    """Central-difference rate at the interior times."""
    return t[1:-1], (x[2:] - x[:-2]) / (t[2:] - t[:-2])


def locate_peak(t, r):
    """Time of the largest sample, refined by a parabola."""
    i = int(np.argmax(r))
    assert 0 < i < len(r) - 1, "maximum is not interior"
    shift = 0.5 * (r[i - 1] - r[i + 1]) / (r[i - 1] - 2 * r[i] + r[i + 1])
    return t[i] + shift * (t[1] - t[0])


K1, K2 = 1.0e-4, 0.05          # 1/day at the reference temperature
X0 = 1.0e-3                    # product present in an impure charge

for k1, k2, x0 in [(1.0, 1.2, 0.0), (1.0, 5.0, 0.0), (K1, K2, 0.0),
                   (K1, K2, X0), (1.0, 5.0, 0.3)]:
    t, x = integrate(k1, k2, x0)
    tm, r = difference_rate(t, x)
    t_num = locate_peak(tm, r)
    assert abs(t_num - peak_time(k1, k2, x0)) * (k1 + k2) < 1e-3
    assert abs(r.max() / peak_rate(k1, k2) - 1) < 1e-4
    assert abs(np.interp(t_num, t, x) - peak_conversion(k1, k2)) < 1e-4
    tanh_form = peak_conversion(k1, k2) + (k1 + k2) / (2 * k2) * np.tanh(
        0.5 * (k1 + k2) * (t - peak_time(k1, k2, x0)))
    assert np.max(np.abs(tanh_form - x)) < 1e-8

# No interior maximum: weak autocatalysis, or much product at the start.
for k1, k2, x0 in [(1.0, 0.8, 0.0), (1.0, 5.0, 0.6)]:
    _, r = difference_rate(*integrate(k1, k2, x0))
    assert np.all(np.diff(r[:500]) < 0)

# Width of the rate pulse, measured on the integrated curve.
t, x = integrate(K1, K2)
tm, r = difference_rate(t, x)
top = int(np.argmax(r))
half = 0.5 * r[top]
rise = np.interp(half, r[:top + 1], tm[:top + 1])
fall = np.interp(half, r[top:][::-1], tm[top:][::-1])
width = 4 * np.arccosh(np.sqrt(2)) / (K1 + K2)
assert abs((fall - rise) / width - 1) < 1e-3
t_num = locate_peak(tm, r)

# Time to a purity limit, by quadrature of dx/rate.
LIMIT = 0.01
t_limit = time_to_reach(LIMIT, K1, K2)
t_quad = quad(lambda y: 1 / ((K1 + K2 * y) * (1 - y)), 0, LIMIT)[0]
assert abs(t_quad / t_limit - 1) < 1e-8

t_peak = peak_time(K1, K2)
x_peak = peak_conversion(K1, K2)
r_peak = peak_rate(K1, K2)

# ---------- neglected effects ----------
T_REF = 350.0                  # K
E1, E2 = 1.4, 1.1              # activation energies, eV
KB = const.k / const.e         # eV/K
DAY = const.day                # s


def constants_at(T):
    inv = (1 / T - 1 / T_REF) / KB
    return K1 * np.exp(-E1 * inv), K2 * np.exp(-E2 * inv)


t_hot = peak_time(*constants_at(T_REF + 2))
t_cold = peak_time(*constants_at(T_REF - 2))
t_330 = peak_time(*constants_at(330.0))
limit_330 = time_to_reach(LIMIT, *constants_at(330.0))

# Temperature difference across the liquid depth, with diffusion.
DEPTH, DIFF = 0.05, 1.0e-9     # m, m^2/s
SPAN = 2.0                     # K between bottom and top


def layered_peak(span, cells):
    z = (np.arange(cells) + 0.5) / cells
    a, b = constants_at(T_REF + span * (z - 0.5))
    hop = DIFF * DAY / DEPTH ** 2 * cells ** 2

    def rhs(_, y):
        flux = hop * np.diff(y)
        out = (a + b * y) * (1 - y)
        out[:-1] += flux
        out[1:] -= flux
        return out

    times = np.linspace(0, 200, 2001)
    sol = solve_ivp(rhs, (0, 200), np.zeros(cells), method="LSODA",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    mean = np.mean((a[:, None] + b[:, None] * sol.y) * (1 - sol.y), axis=0)
    return locate_peak(times, mean)


assert abs(layered_peak(0.0, 10) - t_peak) < 0.02
t_layer_coarse = layered_peak(SPAN, 15)
t_layer = layered_peak(SPAN, 30)
assert abs(t_layer - t_layer_coarse) < 0.05

# Liquid shrinks because the product has a smaller molar volume.
VOLUME_RATIO = 0.7


def shrinking_peak(ratio):
    def rate(y):
        return (K1 + K2 * y / (1 - (1 - ratio) * y)) * (1 - y)
    best = minimize_scalar(lambda y: -rate(y), bounds=(0, 1),
                           method="bounded", options={"xatol": 1e-10})
    return quad(lambda y: 1 / rate(y), 0, best.x, limit=200)[0], best.x


assert abs(shrinking_peak(1.0)[0] - t_peak) < 1e-3
t_shrink, x_shrink = shrinking_peak(VOLUME_RATIO)

# Precursor is drawn off as vapour while the product stays behind.
DRAW = 0.002                   # initial charge per day


def drawn_peak(draw):
    def specific(a, p):
        return (K1 + K2 * p / (a + p)) * a / (a + p)

    def rhs(_, s):
        made = specific(s[0], s[1]) * (s[0] + s[1])
        return [-made - draw, made]

    times = np.linspace(0, 140, 1401)
    sol = solve_ivp(rhs, (0, 140), [1.0, 0.0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success and sol.y[0].min() > 0
    return locate_peak(times, specific(sol.y[0], sol.y[1]))


assert abs(drawn_peak(0.0) - t_peak) < 0.01
t_drawn = drawn_peak(DRAW)

# Heat and gas released by the charge.
MOLES = 0.3                    # mol
HEAT = 0.5                     # eV released per molecule
HEAT_LOSS = 0.2                # W/K from liquid to thermostat
HEAT_CAP = 500.0               # J/(mol K)
HEADSPACE = 1.0e-4             # m^3
heat_molar = HEAT * const.e * const.N_A
power = MOLES * heat_molar * r_peak / DAY
self_heating = power / HEAT_LOSS
adiabatic = heat_molar / HEAT_CAP


def gas_pressure(y):
    return MOLES * y * const.R * T_REF / HEADSPACE / const.torr


# ---------- output ----------
def show(label, value, unit="", fmt=".2f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T_REF, "K", ".0f")
show("k1", K1, "1/day", ".1e")
show("k2", K2, "1/day", ".3f")
show("ratio k2/k1", K2 / K1, "", ".0f")
show("k1+k2", K1 + K2, "1/day", ".4f")
show("ln(k2/k1)", np.log(K2 / K1), "", ".4f")
show("peak time, formula", t_peak, "day")
show("peak time, integrated equation", t_num, "day")
show("conversion at peak", x_peak, "", ".4f")
show("peak rate", r_peak, "1/day", ".6f")
show("peak rate / initial rate", r_peak / K1, "", ".1f")
show("full width at half maximum", width, "day")
show("purity limit x", LIMIT, "", ".2f")
show("time to purity limit", t_limit, "day")
show("purity-limit time / peak time", t_limit / t_peak, "", ".3f")
show("initial product x0", X0, "", ".3f")
show("peak time with x0", peak_time(K1, K2, X0), "day")
show("peak time with k1 doubled", peak_time(2 * K1, K2), "day")
show("activation energy of k1", E1, "eV", ".1f")
show("activation energy of k2", E2, "eV", ".1f")
show("peak time 2 K hotter", t_hot, "day")
show("peak time 2 K colder", t_cold, "day")
show("peak time at 330 K", t_330, "day", ".0f")
show("time to purity limit at 330 K", limit_330, "day", ".0f")
show("liquid depth", DEPTH * 100, "cm", ".1f")
show("diffusion coefficient", DIFF * 1e4, "cm2/s", ".1e")
show("depth^2/diffusion coefficient", DEPTH ** 2 / DIFF / DAY, "day", ".1f")
show("temperature difference over depth", SPAN, "K", ".1f")
show("peak time with that difference", t_layer, "day")
show("its shift from 15 to 30 cells", t_layer - t_layer_coarse, "day", ".4f")
show("product/precursor molar volume", VOLUME_RATIO, "", ".1f")
show("peak time with shrinkage", t_shrink, "day")
show("conversion at peak with shrinkage", x_shrink, "", ".4f")
show("draw, fraction of initial charge", DRAW, "1/day", ".3f")
show("peak time of rate per mole liquid, drawn", t_drawn, "day")
show("charge", MOLES, "mol", ".1f")
show("heat released per molecule", HEAT, "eV", ".1f")
show("heat loss coefficient", HEAT_LOSS, "W/K", ".1f")
show("heat capacity", HEAT_CAP, "J/(mol K)", ".0f")
show("heating power at peak", power * 1e3, "mW")
show("self-heating at peak", self_heating, "K", ".4f")
show("temperature rise if insulated", adiabatic, "K", ".1f")
show("headspace", HEADSPACE * 1e6, "cm3", ".0f")
show("ideal gas pressure at purity limit", gas_pressure(LIMIT), "Torr", ".0f")
show("ideal gas pressure at peak", gas_pressure(x_peak), "Torr", ".0f")
print("tests ok")
```

Printed output:

```
temperature: 350 K
k1: 1.0e-04 1/day
k2: 0.050 1/day
ratio k2/k1: 500
k1+k2: 0.0501 1/day
ln(k2/k1): 6.2146
peak time, formula: 124.04 day
peak time, integrated equation: 124.04 day
conversion at peak: 0.4990
peak rate: 0.012550 1/day
peak rate / initial rate: 125.5
full width at half maximum: 70.37 day
purity limit x: 0.01
time to purity limit: 35.96 day
purity-limit time / peak time: 0.290
initial product x0: 0.001
peak time with x0: 115.93 day
peak time with k1 doubled: 109.99 day
activation energy of k1: 1.4 eV
activation energy of k2: 1.1 eV
peak time 2 K hotter: 99.90 day
peak time 2 K colder: 154.39 day
peak time at 330 K: 1242 day
time to purity limit at 330 K: 424 day
liquid depth: 5.0 cm
diffusion coefficient: 1.0e-05 cm2/s
depth^2/diffusion coefficient: 28.9 day
temperature difference over depth: 2.0 K
peak time with that difference: 123.75 day
its shift from 15 to 30 cells: -0.0008 day
product/precursor molar volume: 0.7
peak time with shrinkage: 123.04 day
conversion at peak with shrinkage: 0.5436
draw, fraction of initial charge: 0.002 1/day
peak time of rate per mole liquid, drawn: 118.55 day
charge: 0.3 mol
heat released per molecule: 0.5 eV
heat loss coefficient: 0.2 W/K
heat capacity: 500 J/(mol K)
heating power at peak: 2.10 mW
self-heating at peak: 0.0105 K
temperature rise if insulated: 96.5 K
headspace: 100 cm3
ideal gas pressure at purity limit: 655 Torr
ideal gas pressure at peak: 32675 Torr
tests ok
```
